**Image-force correction to the Fowler-Nordheim exponent**

The program tests f(1 − f)v″ = (3/16)v, where v is the ratio of the WKB exponents with and without the image force, and f is the squared ratio of Schottky lowering to barrier height. It asserts the equation at four values of f, using quadrature of the barrier integral and finite differences, and confirms symbolically that the integrand is a total derivative. Further assertions cover the loop integrals, the hypergeometric closed form, the behaviour at both ends of the range and the thermal-field formulas. For a CaF₂ gate film with rough typical inputs at 8 MV/cm, the output gives f = 0.0640 and v = 0.9048, and the image force raises the leading WKB factor exp(−G), with G the WKB exponent, about 68 times. The gain in the actual transmission also depends on a prefactor, which is left out here. Direct energy integration gives a current at 300 K that is 1.90 times the zero-temperature value. The last part of the output sizes neglected effects; static screening and two-band dispersion each change exp(−G) by more than a factor of ten.

## Program and output

```python
"""
Image-force correction v(f) to the Fowler-Nordheim exponent.

Result under test:  f (1-f) v''(f) = (3/16) v(f),  0 < f < 1,
with v(0) = 1 and v(1) = 0.

Atomic units: barrier M(x) = phi - F x - 1/(4 K x), where
  phi = barrier height, F = force on the electron, K = dielectric constant,
  m = tunnelling mass, f = F/(K phi^2) = (Schottky lowering / phi)^2.
WKB exponent G = 2 int sqrt(2 m M) dx = (4 sqrt(2m)/3) phi^(3/2)/F * v(f).
The example uses eV, nm and V/nm (1 V/nm = 10 MV/cm).
Its CaF2 parameters are rough typical values, used as model inputs.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import hyp2f1

# Gauss-Legendre rule in theta; x = a + (b-a) sin(theta)^2 smooths both ends
nodes, node_weights = np.polynomial.legendre.leggauss(400)
theta = (nodes + 1) * np.pi / 4
theta_weights = node_weights * np.pi / 4


def integrate_barrier(function, a, b):
    x = a + (b - a) * np.sin(theta) ** 2
    return np.sum(theta_weights * function(x) * (b - a) * np.sin(2 * theta))


def root_of(height):
    return lambda x: np.sqrt(np.maximum(height(x), 0.0))


def v_from_definition(f, phi=0.15, K=2.0, m=0.8):
    """Ratio of the WKB exponents with and without the image force."""
    F = f * K * phi ** 2
    x_in, x_out = np.sort(np.roots([F, -phi, 1 / (4 * K)]).real)
    height = lambda x: phi - F * x - 1 / (4 * K * x)
    G = 2 * np.sqrt(2 * m) * integrate_barrier(root_of(height), x_in, x_out)
    G_triangle = 2 * np.sqrt(2 * m) * integrate_barrier(
        root_of(lambda x: phi - F * x), 0.0, phi / F)
    return G / G_triangle


SLOPE = 3 * np.pi / (8 * np.sqrt(2))


def v_closed(f):
    return SLOPE * (1 - f) * hyp2f1(0.25, 0.75, 2.0, 1 - f)


def dv_closed(f):
    return -SLOPE * hyp2f1(0.25, 0.75, 1.0, 1 - f)


# --- Schottky lowering from a numerical search for the barrier top
F0, K0 = 0.004, 2.0
top = minimize_scalar(lambda x: F0 * x + 1 / (4 * K0 * x),
                      bounds=(0.1, 50), method="bounded")
assert abs(top.fun - np.sqrt(F0 / K0)) < 1e-8

# --- The integrand of the differential equation is a total derivative
s, fs = sp.symbols("s f", positive=True)
R = sp.sqrt(1 - s - fs / (4 * s))
q = ((1 - s) ** 2 - fs / 4) / 8
residue = (fs * (1 - fs) * sp.diff(R, fs, 2) - sp.Rational(3, 16) * R
           - sp.diff(q / R, s))
assert sp.simplify(sp.expand(residue * R ** 3)) == 0

# --- Differential equation, from quadrature and finite differences
print("f      v         f(1-f)v''   3v/16   (dimensionless)")
step = 0.002
for f in (0.1, 0.3, 0.6, 0.9):
    v = [v_from_definition(f + j * step) for j in (-2, -1, 0, 1, 2)]
    second = (-v[0] + 16*v[1] - 30*v[2] + 16*v[3] - v[4]) / (12 * step**2)
    first = (v[0] - 8*v[1] + 8*v[3] - v[4]) / (12 * step)
    left, right = f * (1 - f) * second, 3 * v[2] / 16
    assert abs(left - right) < 1e-6
    assert abs(v[2] - v_from_definition(f, 0.3, 1.0, 1.0)) < 1e-10
    assert abs(v[2] - v_closed(f)) < 1e-9
    assert abs(first - dv_closed(f)) < 1e-7
    s_in, s_out = (1 - np.sqrt(1 - f)) / 2, (1 + np.sqrt(1 - f)) / 2
    slope_integral = -3 / 16 * integrate_barrier(
        lambda z: 1 / np.sqrt(z * (z - s_in) * (s_out - z)), s_in, s_out)
    assert abs(first - slope_integral) < 1e-6
    # loop around the cut, leaving out the origin
    half = np.sqrt(1 - f) / 2
    angle = 2 * np.pi * np.arange(4000) / 4000
    w = np.sqrt(half * 0.5) * np.exp(1j * angle)
    z = 0.5 + w
    R_loop = 1j * w * np.sqrt(1 - half ** 2 / w ** 2) / np.sqrt(z)
    dz = 1j * w * 2 * np.pi / 4000
    assert abs(0.75 * np.sum(R_loop * dz) - v[2]) < 1e-9
    loop_second = -3 / 256 * np.sum(dz / (z ** 2 * R_loop ** 3))
    assert abs(loop_second - second) < 1e-5
    print(f"{f:.1f}  {v[2]:.6f}   {left:.6f}   {right:.6f}")

# --- Behaviour at both ends
small = 1e-3
v_small = (1 + 3 / 16 * small * np.log(small)
           - (9 * np.log(2) / 8 + 3 / 16) * small)
assert abs(v_from_definition(small) - v_small) < 5 * small ** 2
end_slope = -v_from_definition(1 - 1e-4) / 1e-4
assert abs(end_slope + SLOPE) < 1e-4
grid = np.linspace(0.001, 0.999, 999)
forbes = 1 - grid + grid * np.log(grid) / 6
forbes_error = np.max(np.abs(forbes - v_closed(grid)))
assert forbes_error < 0.004
print(f"v'(1) from quadrature: {end_slope:.4f}")
print(f"v at f=0.001: {v_from_definition(small):.6f}")
print(f"small-f expansion there: {v_small:.6f}")
print(f"largest error of Forbes approximation: {forbes_error:.4f}")

# --- Worked example: metal / CaF2 / metal, rough typical parameters
phi, mass, K_opt, K_static = 3.0, 1.0, 2.0, 7.0
field_MV_cm, thickness, temperature = 8.0, 6.0, 300.0
gap, phonon_energy, breakdown_MV_cm = 12.0, 0.06, 10.0
F = field_MV_cm / 10
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9          # eV nm
wave = np.sqrt(2 * const.m_e * const.e) / const.hbar * 1e-9      # 1/(nm eV^.5)
kT = const.k * temperature / const.e


def exponent(height, x_in, x_out):
    return 2 * wave * np.sqrt(mass) * integrate_barrier(
        root_of(height), x_in, x_out)


def image_barrier(barrier, K):
    height = lambda x: barrier - F * x - coulomb / (4 * K * x)
    x_in, x_out = np.sort(
        np.roots([F, -barrier, coulomb / (4 * K)]).real)
    return height, x_in, x_out


height, x_in, x_out = image_barrier(phi, K_opt)
G = exponent(height, x_in, x_out)
G_triangle = 4 / 3 * wave * np.sqrt(mass) * phi ** 1.5 / F
f = coulomb * F / (K_opt * phi ** 2)
lowering = np.sqrt(coulomb * F / K_opt)
assert abs(G - G_triangle * v_closed(f)) < 1e-7
assert x_out < thickness

# energy width d of the tunnelling factor, and traversal time
t = v_closed(f) - 4 / 3 * f * dv_closed(f)
width = F / (2 * wave * np.sqrt(mass * phi) * t)
dphi = 1e-3
numeric_rate = (exponent(*image_barrier(phi + dphi, K_opt))
                - exponent(*image_barrier(phi - dphi, K_opt))) / (2 * dphi)
assert abs(numeric_rate * width - 1) < 1e-5
traversal = const.hbar / const.e / (2 * width)
direct_time = (np.sqrt(mass * const.m_e / (2 * const.e)) * 1e-9
               * integrate_barrier(lambda x: 1 / np.sqrt(height(x)),
                                   x_in, x_out))
assert abs(direct_time / traversal - 1) < 1e-4

# current by direct integration over normal energy (zero = Fermi level)
energy = np.linspace(-2.0, phi - lowering - 0.05, 40001)
local_phi = phi - energy
local_f = coulomb * F / (K_opt * local_phi ** 2)
transmission = np.exp(-4 / 3 * wave * np.sqrt(mass) * local_phi ** 1.5 / F
                      * v_closed(local_f))
cold = trapezoid(np.maximum(-energy, 0) * transmission, energy)
warm = trapezoid(kT * np.logaddexp(0, -energy / kT) * transmission, energy)
supply = const.m_e * const.e ** 3 / (2 * np.pi ** 2 * const.hbar ** 3) * 1e-4
u = np.pi * kT / width
assert kT < width
assert abs(cold / (width ** 2 * np.exp(-G)) - 1) < 0.05
assert abs(warm / cold / (u / np.sin(u)) - 1) < 0.05
over_barrier = kT ** 2 * np.exp(-(phi - lowering) / kT) / warm

# --- Effects left out, as factors exp(G - G_changed) on exp(-G)
G_static = exponent(*image_barrier(phi, K_static))
G_franz = exponent(lambda x: height(x) * (1 - height(x) / gap), x_in, x_out)
G_light = G * np.sqrt(0.9)
orders = np.arange(1, 401) * thickness


def two_electrodes(x):
    x = np.asarray(x, dtype=float)
    far = np.sum(x[..., None] ** 2
                 / (orders * (orders ** 2 - x[..., None] ** 2)), axis=-1)
    return height(x) - coulomb / (2 * K_opt) * far


x_top = np.sqrt(coulomb / (4 * K_opt * F))
a = brentq(two_electrodes, 1e-3, x_top, xtol=1e-14)
b = brentq(two_electrodes, x_top, thickness - 0.01, xtol=1e-14)
G_two = exponent(two_electrodes, a, b)
offset = 0.1
saturated = lambda x: phi - F * x - coulomb / (4 * K_opt * (x + offset))
assert saturated(0.0) > 0
G_saturated = exponent(saturated, 0.0, brentq(saturated, 1.0, 10.0))

print("CaF2 gate film, rough typical inputs:")
print(f"barrier {phi:.1f} eV, mass {mass:.1f} m_e, gap {gap:.0f} eV")
print(f"dielectric constant: optical {K_opt:.0f}, static {K_static:.0f}")
print(f"field {field_MV_cm:.0f} MV/cm, film {thickness:.0f} nm")
print(f"temperature {temperature:.0f} K, kT = {kT:.4f} eV")
print(f"voltage across film: {F * thickness:.1f} V")
print(f"Schottky lowering: {lowering:.3f} eV")
print(f"f = {f:.4f}, v = {v_closed(f):.4f}, t = {t:.4f}")
print(f"inner turning point: {x_in:.3f} nm")
print(f"outer turning point: {x_out:.3f} nm")
print(f"barrier width: {x_out - x_in:.2f} nm = {10*(x_out - x_in):.1f} angstrom")
print(f"exponent without image force: {G_triangle:.2f}")
print(f"exponent with image force: {G:.2f}")
print(f"gain exp(difference): {np.exp(G_triangle - G):.1f}")
print(f"energy width d: {width:.4f} eV")
print(f"current density at 0 K: {supply * cold:.2e} A/cm2")
print(f"current density at 300 K: {supply * warm:.2e} A/cm2")
print(f"thermal factor, integrated: {warm / cold:.3f}")
print(f"thermal factor, formula: {u / np.sin(u):.3f}")
print(f"over-barrier / tunnel current: {over_barrier:.1e}")
print("Effects left out (factor on exp(-G)):")
print(f"static screening: {np.exp(G - G_static):.3f}")
print(f"two-band Franz dispersion: {np.exp(G - G_franz):.1f}")
print(f"mass smaller by 10%: {np.exp(G - G_light):.1f}")
print(f"image force of second electrode: {np.exp(G - G_two):.2f}")
print(f"image saturated over {offset:.1f} nm: {np.exp(G - G_saturated):.3f}")
print(f"traversal time: {traversal * 1e15:.2f} fs")
print(f"phonon energy (rough): {phonon_energy:.2f} eV")
print(f"phonon frequency x time: {phonon_energy / (2 * width):.2f} rad")
print(f"breakdown field (rough): {breakdown_MV_cm:.0f} MV/cm")
print(f"field / breakdown field: {field_MV_cm / breakdown_MV_cm:.2f}")
print("ALL CHECKS PASSED")
```

Output:

```
f      v         f(1-f)v''   3v/16   (dimensionless)
0.1  0.859439   0.161145   0.161145
0.3  0.637686   0.119566   0.119566
0.6  0.348036   0.065257   0.065257
0.9  0.084115   0.015772   0.015772
v'(1) from quadrature: -0.8330
v at f=0.001: 0.997737
small-f expansion there: 0.997738
largest error of Forbes approximation: 0.0024
CaF2 gate film, rough typical inputs:
barrier 3.0 eV, mass 1.0 m_e, gap 12 eV
dielectric constant: optical 2, static 7
field 8 MV/cm, film 6 nm
temperature 300 K, kT = 0.0259 eV
voltage across film: 4.8 V
Schottky lowering: 0.759 eV
f = 0.0640, v = 0.9048, t = 1.0160
inner turning point: 0.061 nm
outer turning point: 3.689 nm
barrier width: 3.63 nm = 36.3 angstrom
exponent without image force: 44.37
exponent with image force: 40.14
gain exp(difference): 68.3
energy width d: 0.0444 eV
current density at 0 K: 1.15e-10 A/cm2
current density at 300 K: 2.18e-10 A/cm2
thermal factor, integrated: 1.902
thermal factor, formula: 1.894
over-barrier / tunnel current: 1.1e-21
Effects left out (factor on exp(-G)):
static screening: 0.059
two-band Franz dispersion: 14.2
mass smaller by 10%: 7.8
image force of second electrode: 1.53
image saturated over 0.1 nm: 0.228
traversal time: 7.42 fs
phonon energy (rough): 0.06 eV
phonon frequency x time: 0.68 rad
breakdown field (rough): 10 MV/cm
field / breakdown field: 0.80
ALL CHECKS PASSED
```
